# Oxide penetration as a wall displacement in a triangular inversion well: a numerical check

```python
"""
Result under test: a finite oxide barrier lowers the levels of a triangular
well by F*d0, where F is the electric force in the semiconductor and
    d0 = (m_ox/m_s)/kappa0,  kappa0 = sqrt(2 m_ox U0)/hbar.
The next correction multiplies F*d0 by
    1 + (E0/U0)*(1/2 - m_ox/(3 m_s)),
with E0 the hard-wall level. Semiconductor: z > 0, potential F*z, mass m_s.
Oxide: z < 0, barrier U0, mass m_ox. The envelope psi and psi'/mass are
continuous. Energies are in eV, lengths in nm, forces in eV/nm, masses in
free-electron masses. A field of 1 MV/cm gives a force of 0.1 eV/nm.
"""
import numpy as np
from scipy import constants as sc
from scipy.integrate import quad, cumulative_trapezoid
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq
from scipy.special import airy, ai_zeros

HB = sc.hbar**2 / (2 * sc.m_e) / sc.e * 1e18       # hbar^2/(2 m_e), eV nm^2
COULOMB = sc.e / (4 * np.pi * sc.epsilon_0) * 1e9  # e^2/(4 pi eps0), eV nm

# Rough typical values for electrons at a (001) Si/SiO2 interface
force = 0.1
mass_si, mass_light, mass_ox = 0.92, 0.19, 0.5
barrier = 3.1
eps_si, eps_ox = 11.7, 3.9
depletion_density = 0.03      # nm^-2
ramp_width = 0.3
breakdown_field = 10.0        # MV/cm, rough
temperature = 300.0

# Zeros of Ai, polished to machine precision
airy_zero = [-brentq(lambda x: airy(x)[0], x0 - 0.01, x0 + 0.01, xtol=1e-15)
             for x0 in ai_zeros(3)[0]]


def well_length(F, ms):
    return (HB / (ms * F)) ** (1 / 3)


def hard_level(n, F, ms):
    return airy_zero[n] * F * well_length(F, ms)


def decay_constant(energy_below_barrier, mo):
    return np.sqrt(mo * energy_below_barrier / HB)


def displacement(ms, mo, U):
    return mo / (ms * decay_constant(U, mo))


def matched_level(n, F, ms, mo, U):
    """Level from matching the Airy function to the oxide exponential."""
    length = well_length(F, ms)
    e0 = hard_level(n, F, ms)

    def mismatch(E):
        ai, aip = airy(-E / (F * length))[:2]
        slope_ratio = mo / (ms * decay_constant(U - E, mo))
        return ai - slope_ratio / length * aip
    return brentq(mismatch, e0 - 2 * F * displacement(ms, mo, U), e0,
                  xtol=1e-16, rtol=1e-15)


def corrected_shift(n, F, ms, mo, U):
    e0 = hard_level(n, F, ms)
    return -F * displacement(ms, mo, U) * (1 + e0 / U * (0.5 - mo / (3 * ms)))


# Finite-volume grid: a node lies on the interface, masses live on links
step, n_ox, n_si = 0.005, 600, 2800
z = step * np.arange(-n_ox + 1, n_si)
link_middle = step * (np.arange(-n_ox + 1, n_si + 1) - 0.5)
i0 = n_ox - 1
oxide_thickness = n_ox * step


def grid_states(potential, link_mass, count=1):
    hop = HB / (link_mass * step**2)
    return eigh_tridiagonal(hop[:-1] + hop[1:] + potential, -hop[1:-1],
                            select='i', select_range=(0, count - 1))


def soft_states(si_potential, ms, count=1, oxide_force=0.0):
    """States with the oxide included; si_potential is given for z >= 0."""
    potential = np.empty_like(z)
    potential[:i0] = barrier + oxide_force * z[:i0]
    potential[i0] = 0.5 * (barrier + si_potential[0])
    potential[i0 + 1:] = si_potential[1:]
    return grid_states(potential, np.where(link_middle < 0, mass_ox, ms), count)


linear = force * z[i0:]
d0 = displacement(mass_si, mass_ox, barrier)
kappa0 = decay_constant(barrier, mass_ox)
length = well_length(force, mass_si)
hard = np.array([hard_level(n, force, mass_si) for n in range(3)])
roots = np.array([matched_level(n, force, mass_si, mass_ox, barrier)
                  for n in range(3)])

# Diagonalization against matching, and against the derived shift
grid_E, grid_psi = soft_states(linear, mass_si, 3)
assert np.max(np.abs(grid_E - roots)) < 2e-5
formula = np.array([corrected_shift(n, force, mass_si, mass_ox, barrier)
                    for n in range(3)])
assert np.max(np.abs((grid_E - hard) / formula - 1)) < 0.015

# The second valley ladder has a different displacement
hard_light = hard_level(0, force, mass_light)
light_E = soft_states(linear, mass_light)[0][0]
root_light = matched_level(0, force, mass_light, mass_ox, barrier)
d_light = displacement(mass_light, mass_ox, barrier)
assert abs(light_E - root_light) < 3e-5
assert abs((light_E - hard_light) / corrected_shift(
    0, force, mass_light, mass_ox, barrier) - 1) < 0.05

# Correction coefficient from levels at a very high barrier
high = 1000 * barrier
coefficients = []
for ms in (mass_si, mass_light):
    e0 = hard_level(0, force, ms)
    ratio = (e0 - matched_level(0, force, ms, mass_ox, high)) / (
        force * displacement(ms, mass_ox, high))
    measured = (ratio - 1) * high / e0
    coefficients.append(measured)
    assert abs(measured / (0.5 - mass_ox / (3 * ms)) - 1) < 0.02

# Hard-wall slope at the interface balances the mean force for every level
for a in airy_zero:
    norm = quad(lambda x: airy(x)[0]**2, -a, 12, epsabs=1e-12, limit=200)[0]
    slope_squared = airy(-a)[1]**2 / (norm * length**3)
    assert abs(HB / mass_si * slope_squared / force - 1) < 1e-7

# Oxide probability, mean position and energy balance of the ground state
weight = grid_psi[:, 0]**2
oxide_probability = weight[:i0].sum() + 0.5 * weight[i0]
assert abs(oxide_probability / (force * d0 / (2 * barrier)) - 1) < 0.08
position_hard = 2 * hard[0] / (3 * force)
position_soft = np.sum(weight * z)
assert abs((position_hard - position_soft) / d0 - 1) < 0.05
silicon_change = force * np.sum(weight[i0:] * z[i0:]) - 2 * hard[0] / 3
barrier_energy = barrier * oxide_probability
kinetic_change = grid_E[0] - hard[0] - silicon_change - barrier_energy
assert abs(kinetic_change / (-0.5 * force * d0) - 1) < 0.10

# Field inside the oxide
force_ox = force * eps_si / eps_ox
tilted_E = soft_states(linear, mass_si, oxide_force=force_ox)[0][0]
tilt_change = tilted_E - grid_E[0]
below = barrier - roots[0]
kappa = decay_constant(below, mass_ox)
tilt_formula = -force * mass_ox / (mass_si * kappa) * force_ox / (
    4 * kappa * below)
assert abs(tilt_change / tilt_formula - 1) < 0.15

# Band bending by the inversion charge, one occupied subband
force_per_density = 4 * np.pi * COULOMB / eps_si
force_dep = force_per_density * depletion_density
force_inv = force - force_dep
inversion_density = force_inv / force_per_density


def ground_state(si_potential, soft):
    if soft:
        E, psi = soft_states(si_potential, mass_si)
        return E[0], psi[:, 0]**2
    E, psi = grid_states(si_potential[1:],
                         np.full(n_si, mass_si))
    full = np.zeros_like(z)
    full[i0 + 1:] = psi[:, 0]**2
    return E[0], full


def self_consistent(soft):
    potential = linear.copy()
    for _ in range(100):
        E, p = ground_state(potential, soft)
        charge_left = np.cumsum(p) - 0.5 * p
        local_force = force_dep + force_inv * (1 - charge_left[i0:])
        new = cumulative_trapezoid(local_force, dx=step, initial=0)
        change = np.max(np.abs(new - potential))
        if change < 1e-8:
            return E, potential, np.sum(p[i0:] * local_force)
        potential = 0.5 * (potential + new)
    raise AssertionError("self-consistent loop did not converge")


bent_hard, bent_potential, mean_force = self_consistent(False)
bent_soft = self_consistent(True)[0]
frozen_shift = ground_state(bent_potential, True)[0] - bent_hard
relaxed_shift = bent_soft - bent_hard
assert abs(frozen_shift / (-mean_force * d0) - 1) < 0.06
assert abs(relaxed_shift / (-force * d0) - 1) < 0.06

# Barrier that rises over a finite width inside the oxide
ramp = np.where(z < 0, barrier * np.minimum(1, -z / ramp_width), force * z)
ramp_E = grid_states(ramp, np.where(link_middle < 0, mass_ox, mass_si))[0][0]

# Image potential, first order in the hard-wall ground state
a1 = airy_zero[0]
norm1 = quad(lambda x: airy(x)[0]**2, -a1, 12)[0]
inverse_z = quad(lambda u: airy(u - a1)[0]**2 / u, 1e-10, 14)[0] / (
    norm1 * length)
image_shift = COULOMB / (4 * eps_si) * (eps_si - eps_ox) / (
    eps_si + eps_ox) * inverse_z

# Tunnelling width: classical attempt rate times WKB transmission
exponent = 2 * quad(lambda s: decay_constant(below - force_ox * s, mass_ox),
                    0, oxide_thickness)[0]
wave_number = np.sqrt(mass_si * roots[0] / HB)
tunnel_width = force / (2 * wave_number) * np.exp(-exponent)

thermal = sc.k * temperature / sc.e
fermi = inversion_density * np.pi * 2 * HB / (2 * mass_light)

print(f"silicon field: {10*force:.2f} MV/cm; force: {force:.3f} eV/nm")
print(f"masses: silicon {mass_si:.2f}, oxide {mass_ox:.2f} m_e")
print(f"barrier: {barrier:.2f} eV")
print(f"permittivities: silicon {eps_si:.1f}, oxide {eps_ox:.1f} (relative)")
print(f"hbar^2/(2 m_e): {HB:.6f} eV nm^2")
print(f"well length l: {length:.4f} nm")
print(f"oxide decay constant kappa0: {kappa0:.4f} 1/nm")
print(f"oxide decay length 1/kappa0: {1/kappa0:.4f} nm")
print(f"wall displacement d0: {d0:.4f} nm")
print(f"ratio d0/l: {d0/length:.4f}")
print(f"leading shift -F d0: {-1000*force*d0:.3f} meV")
for n in range(3):
    print(f"level {n+1}: Airy zero {airy_zero[n]:.5f}, "
          f"hard wall {1000*hard[n]:.2f} meV, finite {1000*roots[n]:.2f} meV")
    print(f"  shift: matched {1000*(roots[n]-hard[n]):.3f} meV, "
          f"corrected formula {1000*formula[n]:.3f} meV")
print(f"largest grid-matching difference: "
      f"{1e6*np.max(np.abs(grid_E-roots)):.2f} micro-eV")
for F in (0.02, 0.05):
    s = matched_level(0, F, mass_si, mass_ox, barrier) - hard_level(
        0, F, mass_si)
    print(f"field {10*F:.1f} MV/cm: matched shift {1000*s:.3f} meV, "
          f"-F d0 {-1000*F*d0:.3f} meV")
print(f"high-barrier coefficient, mass {mass_si:.2f}: {coefficients[0]:.4f}")
print(f"high-barrier coefficient, mass {mass_light:.2f}: {coefficients[1]:.4f}")
print(f"oxide probability: grid {100*oxide_probability:.4f} %, "
      f"F d0/(2 U0) {100*force*d0/(2*barrier):.4f} %")
print(f"mean position: hard {position_hard:.4f} nm, "
      f"finite {position_soft:.4f} nm")
print(f"silicon potential-energy change: {1000*silicon_change:.3f} meV")
print(f"barrier energy: {1000*barrier_energy:.3f} meV")
print(f"kinetic-energy change: {1000*kinetic_change:.3f} meV")
print(f"second ladder, normal mass {mass_light:.2f} m_e: d0 {d_light:.4f} nm")
print(f"  hard {1000*hard_light:.2f} meV, finite {1000*root_light:.2f} meV")
print(f"  leading shift {-1000*force*d_light:.2f} meV, "
      f"matched {1000*(root_light-hard_light):.2f} meV")
print(f"ladder splitting: hard {1000*(hard_light-hard[0]):.2f} meV, "
      f"finite {1000*(root_light-roots[0]):.2f} meV")
print(f"oxide field: {10*force_ox:.2f} MV/cm; "
      f"rough breakdown field: {breakdown_field:.0f} MV/cm")
print(f"level change from oxide field: {1000*tilt_change:.4f} meV")
print(f"oxide thickness: {oxide_thickness:.1f} nm; "
      f"WKB exponent: {exponent:.2f}")
print(f"tunnelling width, order of magnitude: {1000*tunnel_width:.1e} meV")
print(f"image-potential level change: {1000*image_shift:+.2f} meV")
print(f"shift with {ramp_width:.1f} nm barrier ramp: "
      f"{1000*(ramp_E-hard[0]):.2f} meV")
for mo in (0.4, 0.6):
    s = matched_level(0, force, mass_si, mo, barrier) - hard[0]
    print(f"shift with oxide mass {mo:.1f} m_e: {1000*s:.3f} meV")
print(f"sheet densities: depletion {100*depletion_density:.2f}, "
      f"inversion {100*inversion_density:.2f} (10^12 cm^-2)")
print(f"bent well, hard-wall level: {1000*bent_hard:.2f} meV")
print(f"bent well, mean field: {10*mean_force:.4f} MV/cm")
print(f"bent well, frozen-potential shift: {1000*frozen_shift:.3f} meV; "
      f"-mean force*d0: {-1000*mean_force*d0:.3f} meV")
print(f"bent well, self-consistent shift: {1000*relaxed_shift:.3f} meV")
print(f"thermal energy at {temperature:.0f} K: {1000*thermal:.2f} meV")
print(f"zero-temperature Fermi energy above level 1: {1000*fermi:.2f} meV")
print("checks complete")
```

Running it gives:

```
silicon field: 1.00 MV/cm; force: 0.100 eV/nm
masses: silicon 0.92, oxide 0.50 m_e
barrier: 3.10 eV
permittivities: silicon 11.7, oxide 3.9 (relative)
hbar^2/(2 m_e): 0.038100 eV nm^2
well length l: 0.7454 nm
oxide decay constant kappa0: 6.3783 1/nm
oxide decay length 1/kappa0: 0.1568 nm
wall displacement d0: 0.0852 nm
ratio d0/l: 0.1143
leading shift -F d0: -8.521 meV
level 1: Airy zero 2.33811, hard wall 174.28 meV, finite 165.61 meV
  shift: matched -8.669 meV, corrected formula -8.673 meV
level 2: Airy zero 4.08795, hard wall 304.71 meV, finite 295.92 meV
  shift: matched -8.792 meV, corrected formula -8.788 meV
level 3: Airy zero 5.52056, hard wall 411.49 meV, finite 402.59 meV
  shift: matched -8.898 meV, corrected formula -8.881 meV
largest grid-matching difference: 0.85 micro-eV
field 0.2 MV/cm: matched shift -1.714 meV, -F d0 -1.704 meV
field 0.5 MV/cm: matched shift -4.307 meV, -F d0 -4.260 meV
high-barrier coefficient, mass 0.92: 0.3183
high-barrier coefficient, mass 0.19: -0.3765
oxide probability: grid 0.1446 %, F d0/(2 U0) 0.1374 %
mean position: hard 1.1619 nm, finite 1.0741 nm
silicon potential-energy change: -8.766 meV
barrier energy: 4.482 meV
kinetic-energy change: -4.384 meV
second ladder, normal mass 0.19 m_e: d0 0.4126 nm
  hard 294.84 meV, finite 254.85 meV
  leading shift -41.26 meV, matched -39.99 meV
ladder splitting: hard 120.56 meV, finite 89.24 meV
oxide field: 3.00 MV/cm; rough breakdown field: 10 MV/cm
level change from oxide field: -0.0354 meV
oxide thickness: 3.0 nm; WKB exponent: 34.21
tunnelling width, order of magnitude: 3.5e-14 meV
image-potential level change: +17.23 meV
shift with 0.3 nm barrier ramp: -15.08 meV
shift with oxide mass 0.4 m_e: -7.770 meV
shift with oxide mass 0.6 m_e: -9.476 meV
sheet densities: depletion 3.00, inversion 3.47 (10^12 cm^-2)
bent well, hard-wall level: 159.13 meV
bent well, mean field: 0.7320 MV/cm
bent well, frozen-potential shift: -6.448 meV; -mean force*d0: -6.237 meV
bent well, self-consistent shift: -8.684 meV
thermal energy at 300 K: 25.85 meV
zero-temperature Fermi energy above level 1: 21.83 meV
checks complete
```
